\section*{Spencer-Fano Equation for Electron Degradation from Particle Balance, part 2}

A fast electron in an infinite, homogeneous medium excites and ionizes it, and the electrons set free do the same. The source electron and all its descendants form a cascade. We seek the degradation spectrum $y(E)$: $y(E)\,dE$ is the mean path length travelled by the whole cascade at kinetic energies between $E$ and $E+dE$, per source electron. Atomic units are used in the algebra, eV and angstrom for numbers.

Excitation $k$ removes the fixed energy $E_k$ at the rate $\mu_k(E)$ per unit path. Ionization, at the rate $\mu_i(E)$, spends the binding energy $B$ and leaves two free electrons. The total inelastic rate is $\mu=\sum_k\mu_k+\mu_i$. Elastic scattering, with rate $\mu_{\rm el}$, changes only the direction and is not part of $\mu$. The lowest threshold $E_c$ is the smallest of the $E_k$ and $B$; an electron arriving at $E\le E_c$ is counted as ended. The source spectrum $S(E)$ is normalized to $\int S\,dE=1$.

For an ionization by an electron of energy $E'$, $s(E',\varepsilon)\,d\varepsilon$ is the part of the rate in which the slower outgoing electron has energy between $\varepsilon$ and $\varepsilon+d\varepsilon$. The balance of arrivals and departures is the Spencer-Fano equation, whose last integral is the source of slower electrons:
\begin{align}
\mu(E)y(E)={}&S(E)+\sum_k\mu_k(E+E_k)\,y(E+E_k)\nonumber\\
&+\int_{E+B}^{2E+B}s(E',E'-B-E)\,y(E')\,dE'\nonumber\\
&+\int_{2E+B}^{\infty}s(E',E)\,y(E')\,dE',\qquad E>E_c .
\label{eq:SF}
\end{align}
Reflecting $s$ about $\varepsilon=(E'-B)/2$ gives $\bar s(E',\varepsilon)$, the density of both outgoing electrons, and the equation becomes
\begin{equation}
\mu(E)y(E)=S(E)+\sum_k\mu_k(E+E_k)y(E+E_k)
+\int_{E+B}^{\infty}\bar s(E',E)\,y(E')\,dE' .
\label{eq:SFsym}
\end{equation}
Since two electrons leave each ionization,
\begin{equation}
\int_0^{E'-B}\bar s(E',\varepsilon)\,d\varepsilon=2\mu_i(E').
\label{eq:two}
\end{equation}
Equation \eqref{eq:SFsym} is solved from the highest source energy downward. The underlying particle picture becomes doubtful where the electron wavelength is no longer small compared with the mean free path.

\subsection{Symbols and results carried over}

The spectrum $y(E)$ is the path length per unit energy travelled by a whole cascade, per source electron. The inverse mean free paths are $\mu_k$ for excitation with loss $E_k$ and $\mu_i$ for ionization with binding energy $B$. Their sum is $\mu$. The density of both outgoing electrons at energy $E$, after ionization by an electron of energy $E'$, is $\bar s(E',E)$, with integral $2\mu_i(E')$. Above the lowest threshold $E_c$ the spectrum obeys \eqref{eq:SFsym}. Electrons arriving at or below $E_c$ are ended.

The right side of \eqref{eq:SFsym} is the density of arrivals, written $A(E)$ below. It is defined at all energies. Above $E_c$ it equals $\mu y$, and at or below $E_c$ it is the spectrum of ended electrons. The mean number of events of kind $a$ is
\begin{equation}
N_a=\int_{E_c}^{\infty}\mu_a(E)\,y(E)\,dE .
\label{eq:Na}
\end{equation}

\subsection{Sharp lines and continuum}

For a source of one energy, $S(E)=\delta(E-E_0)$, the spectrum cannot be a smooth function. An electron that has made only excitations has lost a sum of the fixed amounts $E_k$. Let $e_j$ be the energies reachable in this way, with $e_0=E_0$, and write
\begin{equation}
y(E)=\sum_jY_j\,\delta(E-e_j)+y_c(E).
\label{eq:split}
\end{equation}
The line strength $Y_j$ is a length. In \eqref{eq:SFsym} the excitation term moves a line from $e_j$ to $e_j-E_k$ with strength $\mu_k(e_j)Y_j$. The ionization integral turns a line into the continuous distribution $Y_j\bar s(e_j,E)$, which ends at $E=e_j-B$, with a step if $\bar s$ is not zero there. Equating the coefficients of the delta functions gives, with $Y(e)$ the strength at energy $e$,
\begin{equation}
\mu(e_j)\,Y(e_j)=\delta_{j0}+\sum_k\mu_k(e_j+E_k)\,Y(e_j+E_k),
\label{eq:lines}
\end{equation}
where $Y$ is zero at energies that carry no line. The remaining terms, which contain no delta functions, give
\begin{align}
\mu(E)y_c(E)={}&\sum_k\mu_k(E+E_k)y_c(E+E_k)
+\sum_{e_j>E+B}Y_j\,\bar s(e_j,E)\nonumber\\
&+\int_{E+B}^{\infty}\bar s(E',E)\,y_c(E')\,dE' .
\label{eq:cont}
\end{align}
The continuum thus starts from ionization by electrons in the lines.

\subsection{Passage through a given energy}

Integrate \eqref{eq:SFsym} from a level $E\ge E_c$ upward. In the excitation term put $E'=T+E_k$:
\begin{equation}
\int_E^\infty\mu_ky\,dT-\int_E^\infty\mu_k(T+E_k)y(T+E_k)\,dT
=\int_E^{E+E_k}\mu_k(E')y(E')\,dE' .
\label{eq:shift}
\end{equation}
In the ionization term exchange the order of integration. The region $T>E$, $E'>T+B$ is the same as $E'>E+B$, $E<T<E'-B$. Define
\begin{equation}
G(E',E)=\int_E^{E'-B}\bar s(E',T)\,dT\quad(E'>E+B),
\label{eq:G}
\end{equation}
and $G=0$ otherwise. The result is
\begin{equation}
\int_E^\infty S\,dT=\sum_k\int_E^{E+E_k}\mu_ky\,dE'
+\int_E^\infty\bigl[\mu_i(E')-G(E',E)\bigr]y(E')\,dE' .
\label{eq:passage}
\end{equation}
The left side is the number of electrons supplied above $E$. The first term on the right counts excitations that carry an electron from above $E$ to below it. In the second term each ionization counts as one electron removed minus the number that emerge above $E$. It contributes $1$, $0$ or $-1$, so this term is a net number.

Without ionization, and with a spectrum that varies slowly, \eqref{eq:passage} has a simple limit. Below the source its left side is $1$. Expanding the integrand about $E$ gives
\begin{equation}
1=y\sum_kE_k\mu_k+\tfrac12\sum_kE_k^2\,\frac{d(\mu_ky)}{dE}+\dots
\label{eq:csda}
\end{equation}
If $\mu_ky$ changes little over an interval $E_k$, the first term dominates and $y\approx1/\sum_kE_k\mu_k$. The path per unit energy is then the inverse of the mean energy loss per unit path. This is the continuous slowing-down limit. With fixed losses and a source of one energy, the spectrum without ionization consists of separate lines at all energies, and the limit can then describe only the path averaged over many lines.

\subsection{Number and energy}

Integrate the arrivals $A(E)$ over all energies from zero. The source gives $1$, each excitation returns one electron, and by \eqref{eq:two} each ionization returns two:
\begin{equation}
\int_0^\infty A\,dE=1+\sum_kN_k+2N_i .
\label{eq:allarr}
\end{equation}
The part above $E_c$ is $\int\mu y\,dE=\sum_kN_k+N_i$. Subtraction leaves the number of ended electrons,
\begin{equation}
N_{\rm end}=1+N_i .
\label{eq:number}
\end{equation}

For the energy, multiply $A(E)$ by $E$ before integrating. An excitation at $E'$ delivers $E'-E_k$. For ionization, the symmetry of $\bar s$ about $(E'-B)/2$ makes this midpoint the mean energy of an outgoing electron, and
\begin{equation}
\int_0^{E'-B}T\,\bar s(E',T)\,dT=\tfrac12(E'-B)\,2\mu_i(E')=(E'-B)\mu_i(E').
\label{eq:moment}
\end{equation}
The energy of all arrivals is therefore $E_0+\int E'\mu y\,dE'-\sum_kE_kN_k-BN_i$. The arrivals above $E_c$ carry $\int E'\mu y\,dE'$. The difference is the energy of the ended electrons, so that
\begin{equation}
E_0=\sum_kE_kN_k+BN_i+E_{\rm end}.
\label{eq:energy}
\end{equation}

Suppose now that the last integral of \eqref{eq:SF} is dropped. The solution follows only the source electron, continued at each ionization by the faster outgoing electron. Each ionization returns one electron, and \eqref{eq:number} is replaced by $N_{\rm end}=1$. The energy on the right of \eqref{eq:energy} falls short of $E_0$ by the energy handed to the discarded slower electrons.

\subsection{The backward equation}

The number of ionizations can also be found from the first event instead of the spectrum. Let $M(E)$ be the mean number of ionizations started by one electron of energy $E$. Its first inelastic event is of kind $a$ with probability $\mu_a/\mu$. After it, each outgoing electron starts a cascade of its own. Multiplication by $\mu$ gives
\begin{equation}
\mu(E)M(E)=\mu_i(E)+\sum_k\mu_k(E)M(E-E_k)
+\int_0^{E-B}\bar s(E,T)M(T)\,dT ,
\label{eq:back}
\end{equation}
with $M=0$ for $E\le B$. Multiply \eqref{eq:back} by $y(E)$ and integrate. Multiply \eqref{eq:SFsym} by $M(E)$ and integrate. The left sides agree. The excitation terms agree after the shift $E\to E+E_k$, and the ionization terms agree after exchanging the order of integration. What remains is
\begin{equation}
\int S(E)M(E)\,dE=\int\mu_i(E)y(E)\,dE=N_i .
\label{eq:dual}
\end{equation}
For one source energy this is $M(E_0)=N_i$. The forward equation gives all event numbers for one source, while the backward equation gives one event number for all source energies.

\subsection{An 80 eV electron}

The following model has round parameters and represents no particular resist. The source energy is $80$ eV, the excitation losses are $5$ and $8$ eV, and $B=10$ eV, so $E_c=5$ eV. The excitation rates are
\begin{equation}
\mu_k(E)=a\,\frac{E_k}{E}\sqrt{1-\frac{E_k}{E}},\qquad a=0.3\ \text{\AA}^{-1}.
\label{eq:exc}
\end{equation}
Ionization has a Mott-type binary-encounter form with direct, exchange and interference terms,
\begin{equation}
\bar s(E,\varepsilon)=\frac CE\left[\frac1{(\varepsilon+B)^2}
+\frac1{(E-\varepsilon)^2}-\frac1{(\varepsilon+B)(E-\varepsilon)}\right],
\label{eq:mott}
\end{equation}
with $C=\pi n_e$ in atomic units. For $n_e=0.2$ target electrons per cubic angstrom, $C=130.28\ \text{eV}^2/\text{\AA}$. The replacement $\varepsilon\to E-B-\varepsilon$ exchanges $\varepsilon+B$ and $E-\varepsilon$, so the expression has the required symmetry.

Half its integral is $\mu_i$. The first two terms each integrate to $1/B-1/E$. In the third, partial fractions give
\begin{equation}
\frac1{(\varepsilon+B)(E-\varepsilon)}=\frac1{E+B}
\left[\frac1{\varepsilon+B}+\frac1{E-\varepsilon}\right],
\end{equation}
which integrates to $2\ln(E/B)/(E+B)$. Hence
\begin{equation}
\mu_i(E)=\frac CE\left[\frac1B-\frac1E-\frac{\ln(E/B)}{E+B}\right].
\label{eq:muiclosed}
\end{equation}
At $80$ eV the rates are $0.0182$ and $0.0285$ \AA$^{-1}$ for the two excitations and $0.1049$ \AA$^{-1}$ for ionization. The total is $0.1515$ \AA$^{-1}$, and \eqref{eq:lines} gives the first line $Y_0=1/\mu(E_0)=6.60$ \AA, or $12.5$ bohr. The $5$ eV loss sends $0.0182\times6.60=0.120$ electrons to $75$ eV, where the line strength is $0.754$ \AA. The line at $72$ eV has $1.147$ \AA. At $20$ eV the electron wavelength, $2.7$ \AA, is already close to the inelastic mean free path of $3.0$ \AA. The example therefore illustrates the balance equation, not the accuracy of the particle picture at such energies.

The continuum \eqref{eq:cont} was computed downward on bins of $0.05$ eV with the midpoint rule. The path lengths, lines included, are as follows; a line on a boundary belongs to the upper band, and the source line to the highest.
\begin{center}
\begin{tabular}{lcccc}
Energy (eV) & 6--10 & 10--20 & 20--40 & 40--80\\
Path (\AA) & 9.76 & 5.65 & 6.41 & 18.94
\end{tabular}
\end{center}
The table leaves out the range from $5$ to $6$ eV. At $5$ eV $\mu$ vanishes as $\sqrt{E-5\ \text{eV}}$, so $y=A/\mu$ has an integrable singularity. The path in this range is finite, but the midpoint rule converges slowly there.

The event numbers \eqref{eq:Na} are $2.801$ for the $5$ eV loss, $1.973$ for the $8$ eV loss and $4.00$ for ionization. The backward equation, solved by the trapezoidal rule on a $0.1$ eV grid, also gives $4.00$. One ionization costs on average $20.0$ eV of source energy, or $0.734$ hartree, twice the binding energy. The budget \eqref{eq:energy} shows where the energy goes:
\begin{equation}
14.00+15.78+40.05+10.17=80.00\ \text{eV}.
\label{eq:budget}
\end{equation}
The terms are the two excitations, the binding energy and the ended electrons, of which there are $5.00$, as \eqref{eq:number} requires.

Without the source of slower electrons the number of ionizations is $3.62$, and $21.9$ eV is missing from the budget. The omission thus removes $27\%$ of the source energy but about $10\%$ of the ionizations. The discarded electrons have a mean energy of $21.9/3.62=6.1$ eV. Only about one in five of them has more than the $10$ eV needed to ionize.

For the level $20.5$ eV, the two terms of \eqref{eq:passage} are $0.319$ from excitation and $0.681$ net from ionization. They add to the one electron supplied by the source.

\subsection{What the spectrum says about blur}

The integration over position removed all knowledge of where events occur. The spectrum therefore fixes how many ionizations an electron causes, but not how far from its origin they lie. Elastic scattering shows the difference, since it cancels from \eqref{eq:SFsym} and yet bends the tracks.

Consider the first inelastic event of the source electron. Without elastic scattering its distance $r$ is exponentially distributed with rate $\mu$, and $\langle r^2\rangle=2/\mu^2$. With isotropic elastic scattering the track consists of flights with rate $\mu_t=\mu+\mu_{\rm el}$. Each flight ends inelastically with probability $\mu/\mu_t$, so their mean number is $\mu_t/\mu$. Successive directions are uncorrelated, the cross terms average to zero, and each flight adds $2/\mu_t^2$:
\begin{equation}
\langle r^2\rangle=\frac{\mu_t}{\mu}\,\frac2{\mu_t^2}=\frac2{\mu(\mu+\mu_{\rm el})}.
\label{eq:r2}
\end{equation}
At $80$ eV, $\mu_{\rm el}=0.3$ \AA$^{-1}$ reduces the root-mean-square distance from $9.3$ to $5.4$ \AA.

For the whole cascade the distances were obtained by Monte Carlo simulation, with $150\,000$ source electrons in each of two runs. Slower electrons started in random directions, and inelastic events left the other electron's direction unchanged. Without elastic scattering the root-mean-square distance of the ionization sites from the origin was $21.7$ \AA. With $\mu_{\rm el}=0.3$ \AA$^{-1}$ at all energies it was $9.9$ \AA. The mean number of ionizations was $4.00$ in both runs. These distances belong to the model and are not estimates for a resist. The constant isotropic elastic rate is a choice made for simplicity, and with it the mean path between collisions is shorter than the electron wavelength at $20$ eV ($1.6$ against $2.7$ \AA) and at $40$ eV ($1.8$ against $1.9$ \AA), outside the range where the particle picture is secure. A calculation of blur thus needs the angular distributions and the elastic rate in addition to the quantities in \eqref{eq:SFsym}. If electrons below $E_c$ can still drive resist chemistry, it must also follow their further motion, which this model omits.
